# Why the linear Ravindra relation fails for wide-gap oxides

**The argument under comment**

The argument estimates leakage through a hafnium dioxide film in three moves. It takes a band gap of about 5.8 eV and inserts it in the linear Ravindra relation,

\[
n=4.084-0.62\,E_g ,\qquad E_g\ \text{in eV}.
\]

It squares the resulting index to obtain an optical permittivity. It then uses that permittivity in the image-force lowering of the barrier at a metal electrode. Three defences are offered: the relation is useful for semiconductors of narrower gap; an index below one is known to occur in real matter; and for silicon dioxide the squared index comes out close to the accepted value.

The first move already fails. My comments concern where the line leaves the physically allowed range, why no such index can exist in the static limit, and what the error does to the leakage estimate.

**Where the line goes**

Setting \(n=1\) gives \(0.62E_g=4.084-1=3.084\), so

\[
E_g=\frac{3.084}{0.62}=4.974\ \text{eV}.
\]

The slope is negative, so every larger gap gives \(n<1\). The line reaches zero at 6.587 eV and minus one at 8.200 eV. For the gap used in the argument,

\[
n=4.084-0.62\times5.8=0.488,\qquad n^2=0.238 .
\]

Refitting the coefficients would not repair the form. Any line \(n=a-bE_g\) with \(b>0\) reaches one at the finite gap \((a-1)/b\).

Whether this is a contradiction depends on what "static index" means. Here it means \(n=\sqrt{\varepsilon_\infty}\), where \(\varepsilon_\infty\) is the electronic permittivity at zero frequency with the nuclei clamped. The material is an insulator in its ground state, with magnetic permeability one. The larger static permittivity \(\kappa\), which includes motion of the nuclei, is treated separately below.

**Why the static permittivity exceeds one**

I use atomic units and Gaussian electrostatics, so that \(\varepsilon=1+4\pi\chi\), where \(\chi\) is the polarization divided by the macroscopic field. To know that field, take a long needle of the material with the applied field \(F\) along its axis. A uniform polarization \(P\) puts surface charge densities \(\pm P\) on the two ends. If the radius is \(a\) and the half-length is \(L\), each end disc produces at the centre a field of magnitude

\[
\int_0^a\frac{2\pi P\,rL\,dr}{(r^2+L^2)^{3/2}}
=2\pi P\left(1-\frac{L}{\sqrt{L^2+a^2}}\right).
\]

The two contributions add and oppose \(F\). Their sum, divided by \(4\pi P\), is 0.00125 when the length is 20 times the diameter, and it tends to zero for a longer needle. The applied field is then the macroscopic field in the interior, and the end regions are a negligible part of the volume.

Let \(X=\sum_i x_i\) be the sum of the electron positions along the axis. An electron has charge \(-1\), so its energy in the field is \(+Fx\), and

\[
H=H_0+FX .
\]

The clamped nuclei add only a constant proportional to \(F\). Let \(|0\rangle\) be the nondegenerate ground state, \(|m\rangle\) the excited states, \(\Delta_m=E_m-E_0>0\), and \(X_{m0}=\langle m|X|0\rangle\). To first order the perturbed state is \(|0\rangle+\sum_m c_m|m\rangle\). Projecting the Schrödinger equation on \(|m\rangle\) and keeping terms linear in \(F\) gives

\[
\Delta_m c_m+FX_{m0}=0,\qquad c_m=-\frac{FX_{m0}}{\Delta_m}.
\]

The electronic dipole is \(-X\), so the induced dipole is

\[
p=-\sum_m\left(X_{0m}c_m+c_m^*X_{m0}\right)
=2F\sum_m\frac{|X_{m0}|^2}{\Delta_m}.
\]

Writing \(p=\alpha F\) defines the polarizability

\[
\alpha=2\sum_m\frac{|X_{m0}|^2}{\Delta_m}\ge0 .
\]

Two minus signs have cancelled: one from the electron charge, and one from the displacement of the electrons against the field. Each term is positive because the starting state is the lowest one. The states are those of the full interacting system, so electron repulsion and local fields are included.

To exclude \(\alpha=0\), use the sum rule. For a nonrelativistic Hamiltonian whose potentials depend on positions alone, \([X,H_0]=iP_x\), where \(P_x\) is the total electron momentum. Since \([P_x,X]=-iN\) for \(N\) electrons,

\[
[[X,H_0],X]=i[P_x,X]=N .
\]

Written out, the double commutator is \(2XH_0X-H_0X^2-X^2H_0\). Its ground-state expectation value is

\[
2\langle0|XH_0X|0\rangle-2E_0\langle0|X^2|0\rangle
=2\sum_m\Delta_m|X_{m0}|^2 .
\]

Therefore

\[
2\sum_m\Delta_m|X_{m0}|^2=N .
\]

The right side is not zero, so at least one \(X_{m0}\) is not zero and \(\alpha>0\). For a needle of volume \(V\), \(\chi=\alpha/V\), and hence \(\varepsilon_\infty=1+4\pi\alpha/V>1\). The static index is greater than one whatever the gap. The value 0.488 is excluded, and so is every value the line gives above 4.974 eV.

**What the gap does determine**

Let \(\Delta\) be the lowest excitation energy with nonzero \(X_{m0}\). I identify it with the optical gap, leaving surface states of the needle aside. For every contributing state \(\Delta_m\ge\Delta\), so

\[
\frac1{\Delta_m}=\frac{\Delta_m}{\Delta_m^2}\le\frac{\Delta_m}{\Delta^2}.
\]

Inserting this in \(\alpha\) and using the sum rule gives \(\alpha\le N/\Delta^2\). With \(\omega_p^2=4\pi N/V\),

\[
1<\varepsilon_\infty\le1+\frac{\omega_p^2}{\Delta^2}.
\]

At fixed electron density, a growing gap forces the permittivity towards one from above. A falling straight line cannot have this limit.

The gap supplies a range and not a value. Dividing \(\alpha\) by its upper bound gives

\[
\frac{\alpha\Delta^2}{N}
=\frac{2}{N}\sum_m\Delta_m|X_{m0}|^2\left(\frac{\Delta}{\Delta_m}\right)^2 ,
\]

which is the average of \((\Delta/\Delta_m)^2\), weighted by each transition's share of the sum rule. It is near one if most of the strength lies close to the gap, and smaller if much of it lies higher.

One-dimensional models with two interacting electrons test these statements. The repulsion is \(1/\sqrt{(x_1-x_2)^2+1}\). Each electron moves in a potential \(\lambda x^4\), with \(\lambda=0.001\), 0.01 or 0.1, or in the soft atomic well \(-2/\sqrt{x^2+1}\). The dipole-active gaps are 6.45, 11.71, 22.95 and 14.53 eV, all beyond the line's crossing. The polarizabilities are 34.5, 10.5, 2.77 and 5.60 atomic units, all positive. In each model the value found from the ground-state energy in a small field agrees with the sum over states to within 5 parts in 10,000.

The fractions of the upper bound are 0.972, 0.975 and 0.984 for the quartic wells, and 0.797 for the atomic well. By the weighted average above, the atomic well has more of its strength well above its gap. The last digit for the atomic well depends on the grid: a finer one gives 14.52 eV, 5.59 and 0.796. These models test the inequalities; they do not represent oxides.

For hafnium dioxide, count all 88 electrons in a formula unit of roughly 35 cubic angstroms. The plasma energy is then 58.88 eV, and

\[
\varepsilon_\infty\le1+\left(\frac{58.88}{5.8}\right)^2\approx104 .
\]

This is a loose bound, not an estimate, and relativistic corrections to the sum rule are left out. A rough index of 2.0 means \(\varepsilon_\infty\approx4\). Defining a mean energy \(\bar E\) by \(\varepsilon_\infty-1=\omega_p^2/\bar E^2\) gives \(\bar E=58.88/\sqrt3\approx34\) eV. This average, which includes core electrons, is far from the gap, so knowing the gap alone does not fix it.

**First defence: the line works for narrower gaps**

A line can describe a curve over a limited interval and fail outside it. As an illustration, suppose a family of materials follows \(n=\sqrt{1+A^2/E_g^2}\) with one constant \(A\). For \(E_g\ll A\) this is nearly \(A/E_g\). For \(E_0\ll A\), the tangent at a gap \(E_0\) is therefore approximately

\[
n_t=\frac{A}{E_0}-\frac{A}{E_0^2}(E_g-E_0)
=\frac{A}{E_0}\left(2-\frac{E_g}{E_0}\right).
\]

It reaches one near \(E_g=E_0(2-E_0/A)\), a little below twice the gap at which it was drawn. The curve itself never reaches one. In this family, agreement near \(E_0\) gives no licence to double the gap.

Nor does 4.974 eV mark the edge of a region of accuracy. It is the point beyond which failure is certain. For titanium dioxide, with a rough gap of 3.2 eV, the line gives 2.100 against a rough visible index of 2.5. That is 16% low relative to the rough index, and 29% low in the square. An allowed value can still be a poor one.

**Second defence: an index below one does occur**

It does, but at frequencies above a resonance. Replace the constant field by \(F\cos\omega t\). With the ground-state phase removed, the first-order amplitudes obey

\[
i\dot c_m=\Delta_m c_m+FX_{m0}\cos\omega t .
\]

The driven solution is

\[
c_m=-\frac{FX_{m0}}2\left(
\frac{e^{-i\omega t}}{\Delta_m-\omega}
+\frac{e^{i\omega t}}{\Delta_m+\omega}\right),
\]

as substitution of each exponential confirms. Inserting it in the dipole formula and adding the complex conjugate gives a dipole \(\alpha(\omega)F\cos\omega t\), with

\[
\alpha(\omega)=\sum_m|X_{m0}|^2\left(
\frac1{\Delta_m-\omega}+\frac1{\Delta_m+\omega}\right)
=\sum_m\frac{2\Delta_m|X_{m0}|^2}{\Delta_m^2-\omega^2}.
\]

A term changes sign when \(\omega\) passes \(\Delta_m\), because the electrons then respond in antiphase. In the quartic model with \(\lambda=0.01\), \(\alpha\) is 10.5 atomic units at zero frequency and \(-3.42\) at twice the gap. A negative total can give \(0<\varepsilon<1\) and an index below one. At \(\omega=0\) no term can be negative, so the defence does not reach the static index.

The same formula connects a visible index to the static one. Below the gap, each term exceeds its static value by the factor \(1/(1-\omega^2/\Delta_m^2)\), which is at most \(1/(1-\omega^2/\Delta^2)\). Writing \(n_\omega\) for the index at frequency \(\omega\), and taking the needle short enough for retardation to be neglected,

\[
\varepsilon_\infty-1\ge(n_\omega^2-1)
\left(1-\frac{\omega^2}{\Delta^2}\right).
\]

Take the rough index 2.0 for hafnium dioxide at 633 nm, where the photon energy is 1.959 eV. Then

\[
\varepsilon_\infty\ge1+3\left[1-\left(\frac{1.959}{5.8}\right)^2\right]\approx3.66,
\]

so the static index is at least 1.91 for these inputs. Dispersion between visible light and zero frequency cannot bridge the distance to 0.488.

Motion of the nuclei does not help either. For one nuclear coordinate \(u\) with stiffness \(K>0\) and effective charge \(Z^*\), the energy to second order is

\[
E=E_0+\tfrac12Ku^2-Z^*uF-\tfrac12\alpha F^2 .
\]

Setting \(\partial E/\partial u=0\) gives \(u=Z^*F/K\), and substitution yields

\[
E=E_0-\tfrac12\left(\alpha+\frac{(Z^*)^2}{K}\right)F^2 .
\]

The added polarizability is never negative. In a one-electron model with one fixed and one movable nucleus, the clamped value is 9.343 atomic units and the relaxed value 10.807. The difference, 1.464, agrees with the separately calculated \((Z^*)^2/K=1.463\). The last digits depend on the grid: converged, the values are 9.342 and 10.804, with 1.462 for both the difference and \((Z^*)^2/K\). Including the lattice therefore moves the static permittivity further from the line's prediction.

**Third defence: the square is right for silicon dioxide**

With a rough gap of 9.0 eV the line gives

\[
n=4.084-0.62\times9.0=-1.496,\qquad n^2=2.238 .
\]

The rough index 1.5 has the square 2.25, so the agreement looks excellent. It is obtained by discarding a minus sign. The static index was defined as the positive root \(\sqrt{\varepsilon_\infty}\), and \(-1.496\) is not a value it can take.

The trend shows that the agreement is accidental. Differentiating the squared line,

\[
\frac{d(n^2)}{dE_g}=2n\frac{dn}{dE_g}=-1.24\,n ,
\]

which is positive once \(n<0\). Beyond 6.587 eV the squared line therefore rises with the gap. From magnesium oxide, at a rough 7.8 eV, to silicon dioxide it rises from 0.566 to 2.238, while the rough visible indices fall from 1.7 to 1.5. A table listing only \(n^2\) would hide the failure at gaps above 8.200 eV, so the sign of \(n\) should be examined before squaring.

**Consequence for the leakage estimate**

Consider an electron at distance \(x\) from a metal plate, inside a dielectric of permittivity \(\varepsilon\). Its image lies at distance \(2x\), so the attractive force is \(1/(4\varepsilon x^2)\) and the energy is \(-1/(4\varepsilon x)\). With a barrier \(\phi\) and a field \(F\) in the oxide that pulls the electron away from the plate,

\[
U(x)=\phi-Fx-\frac1{4\varepsilon x}.
\]

At the top \(dU/dx=-F+1/(4\varepsilon x^2)=0\), hence \(x_m=1/(2\sqrt{\varepsilon F})\). Both subtracted terms then equal \(\tfrac12\sqrt{F/\varepsilon}\), and the barrier is lowered by

\[
\delta=\sqrt{\frac F\varepsilon}=2Fx_m .
\]

Take a 10 nm film at 1.0 MV/cm, which is 0.1 V/nm, and at 400 K. With \(\varepsilon=4.0\) the top lies at 0.95 nm and \(\delta=2\times0.1\times0.95=0.190\) eV. With the line's 0.238 it lies at 3.89 nm and \(\delta=0.778\) eV. Field, temperature and unlowered barrier are the same in both cases. With \(kT=0.03447\) eV, the ratio of the Boltzmann factors for emission over the barrier is

\[
\exp\left(\frac{0.778-0.190}{0.03447}\right)\approx3\times10^7 .
\]

An index too small by a factor of about four has made the estimated emission too large by more than seven powers of ten.

Two omissions can be sized for a rough barrier of 2.0 eV and a tunnelling mass of 0.2 electron masses. The second electrode lowers the barrier further, by 0.0002 eV for \(\varepsilon=4.0\) and by 0.054 eV for the line's value. Electrons may also tunnel below the top. I include this by minimizing the sum of the thermal exponent \(E/kT\) and the semiclassical tunnelling exponent over the electron energy \(E\), measured from the Fermi level of the emitting metal. For \(\varepsilon=4.0\) the exponent falls from 52.52 to 51.90, so the exponential factor rises by a factor of about 1.9. For the line's permittivity the smallest combined exponent is 32.98. It lies at the Fermi level, where electrons tunnel directly between the electrodes, through a forbidden region that the image attraction at both plates narrows to about 0.8 to 8.7 nm; the exponent for emission over the top is slightly larger, 33.9. The ratio becomes about \(2\times10^8\), so the omissions do not rescue the estimate. The minimum alone understates tunnelling, because the combined exponent varies slowly over a wide range of energies. Integrating the semiclassical transmission against the thermal supply of electrons raises the emission about 25-fold above its over-barrier value for either permittivity, and leaves a ratio near \(1\times10^8\). Prefactors are left out, and these ratios are not predictions of current.

The choice of optical permittivity also needs a reason. At the thermal speed \(\sqrt{kT/m}\), with \(m\) again 0.2 electron masses, an electron covers the 0.95 nm to the barrier top for \(\varepsilon=4.0\) in about 5 fs, whereas a phonon of roughly 40 meV has a period of about 100 fs. The response time of a mode is nearer \(1/\omega\), about 16 fs for this phonon and about 8 fs for a stiffer mode of 80 meV. The lattice therefore follows only in part: the optical permittivity is the better single choice, but the separation of times is modest. Using a rough static permittivity of 20 instead would give a lowering of 0.085 eV and reduce over-barrier emission by a factor of about 20, the opposite direction from the line's error.

**Relation to a real film**

The gap, index, static permittivity and barrier used here are rough values for hafnium dioxide. A thickness of 10 nm suits a test capacitor; transistor gate layers are thinner. The field is a quarter of a rough 4 MV/cm breakdown field. Lowering the gap by a rough 0.3 eV for variation between films, and by 0.05 eV for heating from 300 to 400 K, leaves 5.45 eV, where the line still gives 0.705. Real films contain traps, and a stack on silicon usually has an interfacial oxide. Both break the assumption of a uniform, trap-free barrier. Trap-assisted conduction can change the current by an amount not estimated here, so the exponential factors should not be compared directly with measured leakage. Neither complication makes the static electronic index of the oxide smaller than one.

**Recommendation**

The permittivity obtained from the line should be withdrawn, together with the leakage estimate built on it. For a wide-gap oxide, the optical permittivity should come from a measured index in the transparent range, corrected for dispersion where that matters, or from a calculation of the electronic response. The gap may be used to bound the result. The values behind these comments are collected in the numerical output.

## Calculated quantities

```
gap where line index = 1: 4.974 eV
gap where line index = 0: 6.587 eV
gap where line index = -1: 8.200 eV
needle length/diameter: 20
needle central depolarization factor: 0.00125
quartic 0.001: gap 6.45 eV, alpha 34.548 a.u., alpha/bound 0.972
quartic 0.01: gap 11.71 eV, alpha 10.523 a.u., alpha/bound 0.975
quartic 0.1: gap 22.95 eV, alpha 2.766 a.u., alpha/bound 0.984
soft atom: gap 14.53 eV, alpha 5.596 a.u., alpha/bound 0.797
quartic 0.01 alpha at twice its gap: -3.422 a.u.
diatomic clamped alpha: 9.343 a.u.
diatomic relaxed alpha: 10.807 a.u.
diatomic Z*^2/K_eff: 1.463 a.u.
TiO2: rough gap 3.2 eV, rough index 2.5, line n 2.100, n^2 4.410
HfO2: rough gap 5.8 eV, rough index 2.0, line n 0.488, n^2 0.238
MgO: rough gap 7.8 eV, rough index 1.7, line n -0.752, n^2 0.566
SiO2: rough gap 9.0 eV, rough index 1.5, line n -1.496, n^2 2.238
optical wavelength: 633 nm
photon energy: 1.959 eV
HfO2 lower bound on static index: 1.913
HfO2 electrons per formula unit: 88
HfO2 rough formula-unit volume: 35 angstrom^3
HfO2 all-electron plasma energy: 58.88 eV
HfO2 upper bound on permittivity: 104.1
film thickness: 10 nm
oxide field: 1.0 MV/cm
temperature: 400 K; kT: 0.03447 eV
rough barrier: 2.0 eV; rough mass: 0.2 m_e
barrier lowering, rough optical eps 4.0: 0.190 eV
barrier lowering, line eps 0.238: 0.778 eV
barrier-top positions, optical/line: 0.95/3.89 nm
over-barrier emission ratio, line/optical: 2.55e+07
second-plate extra lowering, optical eps: 0.00020 eV
second-plate extra lowering, line eps: 0.0537 eV
over-barrier exponent, optical eps: 52.52
combined exponent, optical eps: 51.90
combined exponent, line eps: 32.98
combined emission ratio, line/optical: 1.64e+08
lowering with rough static eps 20: 0.085 eV
transit time to barrier top: 5.45 fs
period of rough 40 meV phonon: 103.4 fs
rough gap spread: 0.3 eV
rough thermal gap shift, 300 to 400 K: 0.050 eV
line index at lowered gap 5.45 eV: 0.705
field/rough 4 MV/cm breakdown: 0.25
```
